# Microwave-induced resistance oscillations from the inelastic mechanism: test program

```python
"""Microwave-induced resistance oscillations, inelastic mechanism.
Result under test (relative to the Drude resistivity rho_D):
  rho/rho_D = 1 + 2 d^2 [1 - P a sin(a) / (1 + P sin^2(a/2))]
  d = exp(-pi/(wc tau_q))  Dingle factor,   a = 2 pi w/wc
  P = (tau_in/tau_tr) (e E vF/(hbar w))^2 (w^2+wc^2)/(w^2-wc^2)^2
w: microwave angular frequency, wc: cyclotron frequency, E: field amplitude
in the plane, tau_q, tau_tr, tau_in: quantum, transport, inelastic times.
The kinetic equation is solved on an energy grid, without expansion in d or P.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit, j1

pi, hbar, e, kB = np.pi, sc.hbar, sc.e, sc.k


# ---------- energy-grid solution; energies in units of hbar*wc ----------
def dos(energy, d):
    """Relative density of states of Lorentzian Landau levels."""
    a = -np.log(d)
    return np.sinh(a) / (np.cosh(a) + np.cos(2 * pi * energy))


def dos_slope(energy, d):
    a = -np.log(d)
    return (2 * pi * np.sinh(a) * np.sin(2 * pi * energy)
            / (np.cosh(a) + np.cos(2 * pi * energy))**2)


def solve_kinetic(ratio, rate, tau, d, temp, mu=0.13, per=40, half=60):
    """Return dark and microwave-induced parts of sigma/sigma_D."""
    h = 1 / per
    en = np.arange(-half * per, half * per + 1) * h
    shift = int(round(ratio * per))
    assert abs(shift * h - ratio) < 1e-9
    w = shift * h

    def fermi(x):
        return expit(-(x - mu) / temp)

    up, down = dos(en + w, d), dos(en - w, d)
    f0 = fermi(en)
    source = rate * (up * (fermi(en + w) - f0) + down * (fermi(en - w) - f0))
    matrix = diags([1 / tau + rate * (up + down), -rate * up[:-shift],
                    -rate * down[shift:]], [0, shift, -shift], format="csc")
    change = spsolve(matrix, source)
    nu = dos(en, d)
    dark = h * np.sum(nu**2 * f0 * (1 - f0) / temp)
    photo = h * np.sum(2 * nu * dos_slope(en, d) * change)
    return dark, photo


def photo_formula(ratio, power, d):
    a = 2 * pi * ratio
    return -2 * d**2 * power * a * np.sin(a) / (1 + power * np.sin(a / 2)**2)


# density of states against an explicit sum over levels
levels = np.arange(-40000, 40001) + 0.5
d_test = 0.2
width = -np.log(d_test) / (2 * pi)
for x in (0.0, 0.17, 0.5, 0.81):
    explicit = np.sum(width / pi / ((x - levels)**2 + width**2))
    assert abs(explicit - dos(x, d_test)) < 1e-4
phase = np.arange(400) / 400
first = 2 * np.mean(dos(phase, d_test) * np.cos(2 * pi * phase))
assert abs(first + 2 * d_test) < 1e-10

# conductivity: weak and strong power, low and high photon energy over kT
small = 0.01
worst = 0.0
for temp in (1.0, 3.0):
    for ratio in (0.7, 2.25, 2.75, 3.0, 3.4, 3.5):
        for power in (0.05, 2.0):
            dark, photo = solve_kinetic(ratio, power / 4, 1.0, small, temp)
            assert abs((dark - 1) / (2 * small**2) - 1) < 2e-3
            error = abs(photo - photo_formula(ratio, power, small))
            error /= 2 * small**2 * power * 2 * pi * ratio
            worst = max(worst, error)
assert worst < 5e-3

# scalings at weak power: square of Dingle factor, first power of tau_in
base = solve_kinetic(2.25, 0.001, 1.0, small, 1.0)[1]
scale_d = solve_kinetic(2.25, 0.001, 1.0, 2 * small, 1.0)[1] / base
scale_tau = solve_kinetic(2.25, 0.001, 2.0, small, 1.0)[1] / base
assert abs(scale_d - 4) < 0.04 and abs(scale_tau - 2) < 0.02

# ---------- worked example: rough typical GaAs quantum well ----------
mass = 0.067 * sc.m_e
density = 3e15            # 1/m^2
mobility = 300.0          # m^2/Vs
tau_q = 10e-12
freq = 100e9
field = 100.0             # V/m
temp_K = 2.0
w = 2 * pi * freq
nu0 = mass / (pi * hbar**2)
EF = density / nu0
kF = np.sqrt(2 * pi * density)
vF = hbar * kF / mass
tau_tr = mobility * mass / e
tau_in = hbar * EF / (kB * temp_K)**2      # crude, may be several times too long
rho_D = 1 / (density * e * mobility)


def dingle(ratio):
    return np.exp(-pi * ratio / (w * tau_q))


def power_P(ratio):
    wc = w / ratio
    return (tau_in / tau_tr * (e * field * vF / (hbar * w))**2
            * (w**2 + wc**2) / (w**2 - wc**2)**2)


def example_change(ratio):
    return photo_formula(ratio, power_P(ratio), dingle(ratio))


r0 = 3.25
wc = w / r0
B0 = mass * wc / e
d0, P0 = dingle(r0), power_P(r0)


def response(omega, gamma):
    """Velocity for a field along x, from the equation of motion."""
    m = np.array([[gamma - 1j * omega, -wc], [wc, gamma - 1j * omega]])
    return np.linalg.solve(m, np.array([e * field / mass, 0]))


# smooth disorder: angular harmonics of the rate fall as 1/(1 + chi n^2)
r_t = tau_q / tau_tr
chi = r_t / (1 - r_t)
n_ang = 4000
ang = (np.arange(n_ang) + 0.5) * 2 * pi / n_ang
weight = np.cosh((pi - ang) / np.sqrt(chi))
weight /= weight.sum()
start = np.arange(32)[:, None] * 2 * pi / 32
qx = kF * (np.cos(start + ang) - np.cos(start))
qy = kF * (np.sin(start + ang) - np.sin(start))


def average(quantity):
    return np.mean(np.sum(quantity * weight, axis=1))


assert abs(np.sum(weight * (1 - np.cos(ang))) / r_t - 1) < 1e-3

# dc conductivity from guiding-centre jumps against the Drude matrix
ell2 = hbar / (e * B0)
sigma_jump = e**2 * nu0 * average((ell2 * qy)**2) / (2 * tau_q)
sigma_drude = density * e * response(0.0, 1 / tau_tr)[0].real / field
assert abs(sigma_jump / sigma_drude - 1) < 2 / (wc * tau_tr)**2 + 1e-3

# photon-assisted rate: sidebands, Drude absorption, closed formula
xi = response(w, 0.0) / (-1j * w)
q_xi = np.abs(qx * xi[0] + qy * xi[1])
W_jump = average(j1(q_xi)**2) / tau_q
absorbed = 0.5 * field * density * e * response(w, 1 / tau_tr)[0].real
W_drude = absorbed / (nu0 * (hbar * w)**2)
W_closed = P0 / (4 * tau_in)
assert abs(W_jump / W_closed - 1) < 5e-3
assert abs(W_drude / W_closed - 1) < 5e-3


# displacement mechanism: differential rate with energy transfer
def transfer(omega, d=0.02, temp=1.0):
    x = np.arange(-60 * 40, 60 * 40 + 1) / 40
    diff = expit(-x / temp) - expit(-(x + omega) / temp)
    return np.sum(dos(x, d) * dos(x + omega, d) * diff) / 40


for ratio in (2.25, 2.6):
    a = 2 * pi * ratio
    slope = (transfer(ratio + 1e-3) - transfer(ratio - 1e-3)) / 2e-3
    assert abs(slope - 1 - 2 * 0.02**2 * (np.cos(a) - a * np.sin(a))) < 1e-4

# displacement over inelastic, averaged over dc directions;
# the ratio goes as 1/tau_in, so it is as uncertain as that estimate
M_smooth = average((qx**2 + qy**2) * q_xi**2) / average(qx**2 + qy**2)
disp_smooth = M_smooth / (2 * P0)
G_smooth = (3 - 4 / (1 + chi) + 1 / (1 + 4 * chi)) / (2 * tau_q)
assert abs(disp_smooth / (tau_tr**2 * G_smooth / (2 * tau_in)) - 1) < 5e-3
G_sharp = np.mean((1 - np.cos(ang))**2) / tau_tr
disp_sharp = tau_tr**2 * G_sharp / (2 * tau_in)

# thermal damping of Shubnikov-de Haas oscillations
X = 2 * pi**2 * kB * temp_K / (hbar * wc)
damping = X / np.sinh(X)
xg = np.linspace(-50, 50, 20001)
fg = expit(-xg / 0.3)
numeric = np.sum(np.cos(2 * pi * xg) * fg * (1 - fg) / 0.3) * (xg[1] - xg[0])
Xg = 2 * pi**2 * 0.3
assert abs(numeric - Xg / np.sinh(Xg)) < 1e-8

# energy balance and screening
heat = W_closed * (hbar * w)**2 / EF
stored = pi**2 / 6 * (kB * temp_K)**2 / EF
Z0 = 1 / (sc.epsilon_0 * sc.c)
index = 3.6               # rough refractive index of GaAs
screen = Z0 * density * e**2 / (mass * (w - wc)) / (1 + index)
field_loss = 1 - 1 / np.sqrt(1 + screen**2)

low = minimize_scalar(example_change, bounds=(3.0, 3.5), method="bounded")
high = minimize_scalar(lambda r: -example_change(r), bounds=(2.5, 3.0),
                       method="bounded")
assert example_change(2.75) > 0 > example_change(3.25)

meV = 1e-3 * e
print("GRID TESTS")
print(f"largest scaled error of formula, d=0.01: {worst:.1e}")
print(f"photo-signal factor when d doubles: {scale_d:.3f}")
print(f"photo-signal factor when tau_in doubles: {scale_tau:.3f}")
print("INPUTS (rough typical GaAs well)")
print(f"mass: {mass/sc.m_e:.3f} m_e; density: {density/1e4:.1e} cm^-2")
print(f"mobility: {mobility*1e4:.1e} cm^2/Vs; tau_q: {tau_q*1e12:.0f} ps")
print(f"frequency: {freq/1e9:.0f} GHz; field in plane: {field/100:.1f} V/cm")
print(f"electron temperature: {temp_K:.1f} K")
print("DERIVED")
print(f"Fermi energy: {EF/meV:.2f} meV; Fermi velocity: {vF:.3e} m/s")
print(f"photon energy: {hbar*w/meV:.4f} meV; kT: {kB*temp_K/meV:.4f} meV")
print(f"tau_tr: {tau_tr*1e12:.1f} ps; tau_in estimate: {tau_in*1e12:.0f} ps")
print(f"Drude resistivity: {rho_D:.3f} ohm per square")
print("w/wc   B(mT)   Dingle d   P        (rho-rho_dark)/rho_D (%)")
for r in (2.75, 3.0, 3.25, 3.5, 3.75):
    B = mass * w / (r * e)
    change = 100 * example_change(r) + 0.0
    print(f"{r:.2f}   {B*1e3:.2f}   {dingle(r):.4f}   "
          f"{power_P(r):.5f}   {change:.3f}")
print("AT w/wc = 3.25")
print(f"cyclotron energy: {hbar*wc/meV:.4f} meV; wc*tau_tr: {wc*tau_tr:.1f}")
print(f"dark correction 2d^2: {200*d0**2:.2f} %")
linear = -2 * d0**2 * P0 * 2 * pi * r0 * np.sin(2 * pi * r0)
print(f"photo change, weak-power law: {100*linear:.3f} %")
print(f"photo change, with saturation: {100*example_change(r0):.3f} %")
print(f"resistivity change: {rho_D*example_change(r0):.4f} ohm per square")
print(f"photon rate W from sidebands: {W_jump:.4e} 1/s")
print(f"photon rate W from Drude absorption: {W_drude:.4e} 1/s")
print(f"photon rate W from closed formula: {W_closed:.4e} 1/s")
print("EXTREMA OF THE PHOTO CHANGE")
for name, r in (("maximum", high.x), ("minimum", low.x)):
    print(f"{name}: w/wc = {r:.3f}, B = {mass*w/(r*e)*1e3:.2f} mT, "
          f"{100*example_change(r):.3f} %")
print("NEGLECTED EFFECTS AT w/wc = 3.25")
full = solve_kinetic(r0, P0 / 4, 1.0, d0, kB * temp_K / (hbar * wc))[1]
print(f"photo change, all orders in d (Lorentzian levels): {100*full:.3f} %")
print(f"displacement/inelastic, smooth disorder: {disp_smooth:.3f}")
print(f"displacement/inelastic, sharp disorder setting only tau_tr: {disp_sharp:.3f}")
print(f"thermal factor of Shubnikov-de Haas term: {damping:.1e}")
print(f"Shubnikov-de Haas amplitude 4d*factor: {4*d0*damping:.1e}")
print(f"absorbed power per electron: {heat/e:.0f} eV/s")
print(f"thermal energy per electron: {stored/e*1e6:.2f} micro-eV")
print(f"cooling time needed (energy/power): {stored/heat*1e9:.1f} ns")
print(f"refractive index used for screening: {index:.1f}")
print(f"screening loss of field amplitude, resonant circular part: {100*field_loss:.1f} %")
print("all good")
```

It prints:

```
GRID TESTS
largest scaled error of formula, d=0.01: 2.2e-04
photo-signal factor when d doubles: 4.001
photo-signal factor when tau_in doubles: 1.996
INPUTS (rough typical GaAs well)
mass: 0.067 m_e; density: 3.0e+11 cm^-2
mobility: 3.0e+06 cm^2/Vs; tau_q: 10 ps
frequency: 100 GHz; field in plane: 1.0 V/cm
electron temperature: 2.0 K
DERIVED
Fermi energy: 10.72 meV; Fermi velocity: 2.372e+05 m/s
photon energy: 0.4136 meV; kT: 0.1723 meV
tau_tr: 114.3 ps; tau_in estimate: 238 ps
Drude resistivity: 6.935 ohm per square
w/wc   B(mT)   Dingle d   P        (rho-rho_dark)/rho_D (%)
2.75   87.04   0.2528   0.02605   5.680
3.00   79.78   0.2231   0.02436   0.000
3.25   73.65   0.1969   0.02314   -3.622
3.50   68.39   0.1738   0.02222   -0.000
3.75   63.83   0.1534   0.02150   2.358
AT w/wc = 3.25
cyclotron energy: 0.1273 meV; wc*tau_tr: 22.1
dark correction 2d^2: 7.75 %
photo change, weak-power law: -3.664 %
photo change, with saturation: -3.622 %
resistivity change: -0.2512 ohm per square
photon rate W from sidebands: 2.4313e+07 1/s
photon rate W from Drude absorption: 2.4343e+07 1/s
photon rate W from closed formula: 2.4351e+07 1/s
EXTREMA OF THE PHOTO CHANGE
maximum: w/wc = 2.728, B = 87.73 mT, 5.733 %
minimum: w/wc = 3.226, B = 74.19 mT, -3.663 %
NEGLECTED EFFECTS AT w/wc = 3.25
photo change, all orders in d (Lorentzian levels): -3.729 %
displacement/inelastic, smooth disorder: 0.100
displacement/inelastic, sharp disorder setting only tau_tr: 0.361
thermal factor of Shubnikov-de Haas term: 1.3e-10
Shubnikov-de Haas amplitude 4d*factor: 1.0e-10
absorbed power per electron: 389 eV/s
thermal energy per electron: 4.56 micro-eV
cooling time needed (energy/power): 11.7 ns
refractive index used for screening: 3.6
screening loss of field amplitude, resonant circular part: 2.7 %
all good
```
